# Saturation density of disk-shaped precursors: random adsorption against close packing

Suppose a calculation is to start from an oxide surface just after the precursor pulse of an atomic layer deposition cycle. Someone must decide how many molecules to place on the surface cell. For a bulky precursor of diameter 0.70 nm and a cell of 10 nm², the density of hexagonal close packing allows at most 23 whole molecules, while random irreversible adsorption gives about 14 on average. The choice changes the crowding between ligands, the area left open and the metal delivered per cycle.

The model behind both numbers treats each adsorbed molecule as a hard disk of diameter $d=0.70$ nm on a flat, featureless surface. Two centres may not be closer than $d$. In the random case, molecules arrive one at a time at uniformly distributed points. An arrival that fits stays where it landed; one that does not fit leaves. Nothing moves, desorbs or changes size afterwards. The surface is saturated when no further disk fits anywhere.

## A quick estimate

Put the centres on a triangular lattice of spacing $a$. Each centre owns an area $\sqrt3a^2/2$, so the number density is

$$n=\frac{2}{\sqrt3\,a^2}.$$

The closest allowed spacing is $a=d$, which is hexagonal close packing:

$$n_{\rm hex}=\frac{2}{\sqrt3\,(0.70\ \text{nm})^2}=2.36\ \text{nm}^{-2}.$$

Now stretch the lattice. The middle of each triangle lies $a/\sqrt3$ from its three corners. Another disk fits there once $a/\sqrt3\ge d$, so a saturated lattice must have $a<\sqrt3\,d$. At that limit the density is one third of $n_{\rm hex}$, or 0.79 nm⁻².

In a random arrangement the spacings vary, and some neighbours are farther apart than $\sqrt3\,d$. A saturated triangular lattice that stands in for it must, however, have a spacing between these extremes. With no better information, take the midpoint, $a=(1+\sqrt3)d/2=0.956$ nm. This gives $n\approx1.26$ nm⁻². The midpoint is a guess, so the estimate only suggests that random adsorption falls well short of close packing.

## Limits for any saturated arrangement

The two lattice densities also bound disordered arrangements. Take $N$ centres on a large periodic surface and join them into Delaunay triangles, which are triangles whose circumscribed circles contain no other centre. Let there be $T$ triangles and $E$ edges. Each triangle has three edges and each edge belongs to two triangles, so $3T=2E$. Euler's relation on a periodic surface is $N-E+T=0$. Inserting $E=3T/2$ gives $T=2N$. If $\bar A$ is the mean triangle area, the surface area is $2N\bar A$, and

$$n=\frac{1}{2\bar A}.$$

It remains to bound the area of one triangle. Let $R$ be its circumradius. No centre is closer to the circumcentre than $R$, so if $R\ge d$ another disk would fit there. Saturation therefore requires $R<d$.

For the smallest area, use the sine rule: a side opposite an angle $\alpha$ has length $2R\sin\alpha$. All sides are at least $d$, so

$$\sin\alpha\ge\frac{d}{2R}>\frac12 .$$

Every angle thus exceeds 30°. The largest angle $C$ is at least 60°, because the three sum to 180°, and is below 120°, because the other two together exceed 60°. Hence $\sin C\ge\sqrt3/2$. With $p$ and $q$ the sides that enclose $C$,

$$A=\tfrac12pq\sin C\ge\frac{\sqrt3}{4}d^2 .$$

For the largest area, write $p=2R\sin\alpha$ and $q=2R\sin\beta$, where $\alpha$ and $\beta$ are the other two angles. Since $\alpha+\beta=180°-C$,

$$A=2R^2\sin\alpha\sin\beta\sin C
=R^2\left[\cos(\alpha-\beta)+\cos C\right]\sin C
\le R^2(1+\cos C)\sin C .$$

The derivative of the last expression with respect to $C$ vanishes when $\cos C+\cos2C=0$, or $(2\cos C-1)(\cos C+1)=0$. The maximum is at $C=60°$, so $A\le3\sqrt3R^2/4<3\sqrt3d^2/4$. Together the two area limits give

$$\frac{2}{3\sqrt3\,d^2}<n\le\frac{2}{\sqrt3\,d^2},
\qquad 0.79<n\le2.36\ \text{nm}^{-2}.$$

An unsaturated arrangement can be filled up until it is saturated, which only raises its density. The upper limit therefore holds for every arrangement of these disks, and the hexagonal lattice reaches it.

## Where random adsorption falls

The bracket does not fix the random value, but scaling reduces the problem to one number. The diameter is the only length in the saturated state of a large surface, so $n_{\rm sat}=C_{\rm r}/d^2$ with $C_{\rm r}$ dimensionless. I know of no elementary argument that yields $C_{\rm r}$; here it is found by simulating the adsorption process.

Each disk forbids new centres within a circle of radius $d$. As the surface fills, nearly all arrivals fail, and following each of them would be wasteful. The surface is therefore divided into small squares of side $h$. If the centre of a square lies at distance $r$ from a disk centre and $r+h/\sqrt2<d$, the whole square is forbidden and can be dropped. Arrivals are then drawn uniformly from the remaining squares. This leaves the sequence of successful arrivals statistically unchanged, because every omitted arrival would have failed. The remaining squares are subdivided as needed. When none is left, the surface is saturated, with no extrapolation in time.

Sixteen periodic boxes of side 42.0 nm received 40113 disks in total:

$$n_{\rm sat}=\frac{40113}{16\times(42.0\ \text{nm})^2}=1.421\ \text{nm}^{-2}.$$

The standard error, from the scatter between boxes, is 0.0015 nm⁻². In dimensionless form $C_{\rm r}=0.696$, and the covered fraction is $\theta=n_{\rm sat}\pi d^2/4=0.547$, against 0.907 for close packing. A Delaunay construction on the finished boxes tested saturation separately: the largest circumradius was 0.69998 nm, just below $d$.

## How the surface fills

Let the fluence $F$ be the number of arrivals per area that would react if they met free surface. Then $dn/dF$ equals the fraction of the surface still open to new centres. One disk forbids an area $\pi d^2=1.539$ nm², four times its own area. If the forbidden circles did not overlap, the open fraction would be $1-\pi d^2n=1-4\theta$, and with $n(0)=0$

$$n(F)=\frac{1-e^{-\pi d^2F}}{\pi d^2}.$$

At $F=1$ nm⁻² this gives 0.51 nm⁻²; the simulation gives 0.558 nm⁻². The formula is low because it counts overlapping forbidden areas more than once. For the same reason it levels off at $1/(\pi d^2)=0.65$ nm⁻², far below true saturation. It is useful only at low coverage.

The last stage is slow. What remains then is a set of small, separate target regions, each able to accept one more centre. A region of linear size $h$ has area $ch^2$, where $c$ depends on its shape, and it survives a fluence $F$ with probability $e^{-ch^2F}$. Such a region surrounds the circumcentre of three disk centres that form an acute triangle with a circumradius slightly above $d$. For a given triangle shape, its size is proportional to that excess. If the circumradii are smoothly distributed near $d$, the density of regions per unit size, $\rho(h)$, tends to a finite value $\rho(0)$ as $h\to0$. For one shape,

$$n_{\rm sat}-n(F)\simeq\rho(0)\int_0^\infty e^{-ch^2F}\,dh
=\frac{\rho(0)}{2}\sqrt{\frac{\pi}{cF}} .$$

Averaging over shapes changes the prefactor but not the power $F^{-1/2}$. Between $F=100$ and $10000$ nm⁻² the simulated density rises from 1.320 to 1.411 nm⁻², and the power of the deficit obtained from these two end points is $-0.489$, close to $-1/2$.

The law also allows a check on the saturation density that drops no squares. If $n(F)=n_{\rm sat}-b/\sqrt F$, then $n(4F)=n_{\rm sat}-b/(2\sqrt F)$, and eliminating $b$ gives $n_{\rm sat}=2n(4F)-n(F)$. A separate simulation with arrivals over the whole surface gave 1.286 nm⁻² at $F=50$ nm⁻² and 1.351 nm⁻² at $F=200$ nm⁻². The extrapolated value, from the unrounded densities, is 1.417 nm⁻², within 0.3 % of the direct result.

## Comparing the estimates

The quick estimate of 1.26 nm⁻² is 11 % below the simulated 1.42 nm⁻². A triangular lattice with the simulated density would have a spacing of 0.90 nm, somewhat tighter than the guessed 0.956 nm. Random adsorption reaches 60 % of the close-packed density. The missing 40 % is not a sign of too short a pulse: it consists of gaps too small for another disk, and in this model no further exposure can fill them.

The diameter matters more than the statistical error. From $n\propto d^{-2}$, small changes obey $\delta n/n=-2\,\delta d/d$. An uncertainty of 0.05 nm in $d$ therefore means about 14 % in density; the full formula gives 1.65 nm⁻² at $d=0.65$ nm and 1.24 nm⁻² at 0.75 nm.

## Setting the model beside a real process

Consider a bulky metal amide on a hydroxylated oxide, with rough typical values: 500 K, a precursor pressure of 0.1 Torr, molecular mass 350 u, a reaction probability of 0.01 on free surface, a 1 s pulse and a 10 s cycle. The impingement rate $P/\sqrt{2\pi mk_{\rm B}T}$ is $8.4\times10^4$ nm⁻² s⁻¹. The reactive fluence is then $8.4\times10^4\times0.01\times1=840$ nm⁻², which gives 1.383 nm⁻², 2.7 % below saturation. With one metal atom per molecule, all retained, and a film containing roughly 28 metal atoms per nm³, as in dense HfO₂ or ZrO₂, the saturated growth per cycle is $1.421/28=0.051$ nm. Close packing would give 0.084 nm. Real oxide processes grow by roughly 0.1 nm per cycle or less. The order of magnitude agrees, but that cannot identify the packing. A growth of 0.1 nm would need 2.8 metal atoms per nm², more than even close packing of these disks can supply, so for such a process the fixed diameter or another assumption of the model must fail.

The assumption of a featureless surface can be a costly one. Molecules attach at reactive sites such as hydroxyl groups, for which 5 per nm² is a rough value on a well-hydroxylated oxide; heating that removes hydroxyls lowers it. Suppose the sites are randomly placed with density $s$ and visited in random order. The first visits form a list of random arrivals with fluence $s$. Later visits add nothing, since a site once occupied or blocked remains so. Saturation on the sites is therefore the featureless-surface density at $F=s$. For $s=5$ nm⁻² that is 1.00 nm⁻², and a simulation with explicit sites gives the same to within 0.3 %. The result is 30 % below 1.42 nm⁻².

A square lattice with the same site density has a spacing of 0.447 nm. Neighbours along a side or a diagonal, at 0.447 and 0.632 nm, are both too close to be occupied together, so a block of four sites holds at most one molecule. Even perfect order could then reach no more than $5/4=1.25$ nm⁻²; random filling gives about 0.935 nm⁻² on large lattices (0.937 in the small boxes listed below). The result depends strongly on how the sites are arranged. A triangular lattice with the same site density has a spacing of 0.481 nm and second neighbours at 0.832 nm, so only nearest neighbours exclude each other, and random filling gives 1.16 nm⁻². Random sites kept at least 0.30 nm apart give about 1.09 nm⁻². A square lattice of 4.0 sites per nm² has a diagonal of 0.707 nm, just above $d$, and fills to about 1.46 nm⁻², more than the featureless surface; at 4.6 sites per nm² the diagonal is blocked and the density drops to 0.86 nm⁻².

Ligand loss raises the density. If each adsorbed molecule shrinks before its next neighbour arrives, so that the contact distance becomes 0.65 nm, the density on a featureless surface rises to 1.65 nm⁻².

Immobility is a condition on energy barriers. With an attempt rate $\nu=10^{13}$ s⁻¹, the expected number of hops or desorptions per molecule in a time $t$ is $\nu t\,e^{-E/k_{\rm B}T}$. Keeping it below 0.01 over the 10 s cycle requires

$$E>k_{\rm B}T\ln\frac{\nu t}{0.01}=1.59\ \text{eV}$$

at 500 K. If the hopping barrier is lower, molecules can rearrange and open gaps for later arrivals. The density may then exceed 1.42 nm⁻², but for rigid disks of this diameter it cannot pass 2.36 nm⁻².

For the surface cell of the opening, 14 molecules per 10 nm² is thus the choice if molecules can attach almost anywhere and then stay put. For randomly placed sites this is a demanding condition: even 100 such sites per nm² would give only about 13. With 5 sites per nm² the count depends on their arrangement: about 9 on a square lattice, 10 for random sites and 12 on a triangular lattice. On ordered sites it can jump when a neighbour distance crosses $d$, so the site pattern of the actual surface has to be used. The numerical output below covers the featureless surface and, at 5 sites per nm², random sites and the square lattice in small boxes. The values for large square lattices and for the other site patterns come from separate simulations and are not listed there.

## Values computed for the example and the checks

```
disk diameter: 0.70 nm; disk area: 0.3848 nm^2
area forbidden to new centres by one disk: 1.539 nm^2
blocked area / disk area at low coverage: 3.95
lower limit of any saturated packing: 0.786 per nm^2
hexagonal close packing: 2.357 per nm^2
hexagonal covered fraction: 0.9069
boxes: 16; side of each: 42.0 nm
disks adsorbed in all boxes: 40113
random saturation density: 1.4212 per nm^2
standard error of that density: 0.0015 per nm^2
random covered fraction: 0.5470
constant C = n_sat d^2: 0.6964
random / hexagonal density: 0.603
largest circumradius found: 0.69998 nm
triangle area limits: 0.2122 to 0.6365 nm^2
triangle areas found: 0.2125 to 0.6349 nm^2
density at fluence 1 per nm^2: 0.558 per nm^2
density at fluence 5 per nm^2: 1.001 per nm^2
density at fluence 10 per nm^2: 1.123 per nm^2
density at fluence 100 per nm^2: 1.320 per nm^2
density at fluence 1000 per nm^2: 1.386 per nm^2
density at fluence 10000 per nm^2: 1.411 per nm^2
exponent of late deficit: -0.489
direct simulation, fluence 50: 1.286 per nm^2
direct simulation, fluence 200: 1.351 per nm^2
direct simulation, extrapolated: 1.417 per nm^2
temperature: 500 K; pressure: 0.1 Torr
molecular mass: 350 u
reaction probability on free surface: 0.01
pulse: 1 s; cycle: 10 s
impingement rate: 8.4e+04 per nm^2 per s
reactive fluence in pulse: 840 per nm^2
density after pulse: 1.383 per nm^2
shortfall from finite dose: 2.7 %
saturation density for d = 0.65 nm: 1.65 per nm^2
saturation density for d = 0.75 nm: 1.24 per nm^2
contact distance after ligand loss: 0.65 nm
density at that contact distance: 1.65 per nm^2
anchoring site density: 5.0 per nm^2
saturation on random sites: 0.998 per nm^2
square site lattice spacing: 0.447 nm
saturation on square site lattice: 0.937 per nm^2
attempt rate for hopping or desorption: 1e+13 per s
barrier for 1 % events in a cycle: 1.59 eV
film metal density: 28 atoms per nm^3
growth per cycle, random: 0.051 nm
growth per cycle, hexagonal: 0.084 nm
```
